PLASMA EXPANSION IN A DIVERGING MAGNETIC FIELD
Comments on the Mach relation, with problems and solutions

The lines under comment. A plasma flows along z through a magnetic throat, the place where the axial field B is largest, and on into a weakening field. With M = u/u_B,

  (M² − 1)/2 − ln M = ln(B*/B)
  n/n* = exp[−(M² − 1)/2]
  φ* − φ = (T/2e)(M² − 1)

Symbols. T is the electron temperature in energy units, e > 0 the elementary charge, m the ion mass, n the plasma density, u the ion speed, φ the potential, and u_B = √(T/m) the Bohm speed. A star marks throat values, R = B*/B, and a prime means d/dz. The flow runs towards +z.

Premises. The flow is steady and quasineutral. The ions are singly charged, of one mass and without thermal motion. The electrons have an isotropic Maxwellian distribution with the same T everywhere, and their inertia is dropped. In the stretch considered there is no ionisation, recombination or collisional drag. The plasma fills a thin magnetic flux tube, flows along it, and is uniform across it.


COMMENT 1. At "the area goes as 1/B"

Problem. Show that a thin tube around the axis has a cross-section A proportional to 1/B. Which combination of n, u and B is then conserved?

Solution. The field has no divergence. In an axisymmetric field this reads (1/r) ∂(rB_r)/∂r = −∂B_z/∂z. Near the axis the right side is −B′, so to first order in r

  B_r = −(r/2) B′.

A field line has the slope r′ = B_r/B = −(r/2) B′/B. Hence

  (r²B)′ = 2r r′B + r²B′ = −r²B′ + r²B′ = 0.

The tube bounded by such lines has A = πr², so AB is constant.

For the bell-shaped field B = B*/(1 + z²/L²), for instance, the bounding line is r = r*√(1 + z²/L²).

Ions are neither made nor lost, so the particle current Γ = nuA is constant. With A ∝ 1/B, the conserved combination is nu/B. Its logarithmic derivative gives

  n′/n + u′/u = B′/B.  (1)


COMMENT 2. At "Boltzmann electrons": where the widening area has gone

Problem. The tube widens, yet no area term stands in the force balance. Derive the balance along the field, and show that it agrees with the momentum budget of the whole tube.

Solution. For electrons with pressures p∥ along and p⊥ across the field, the axial balance without inertia is

  −p∥′ + (p∥ − p⊥) B′/B + enφ′ = 0.

The middle term combines the mirror force with the change of tube area. For an isotropic distribution p∥ = p⊥ = nT, and it vanishes. What remains is T n′/n = eφ′, or

  n = n* exp[e(φ − φ*)/T].

A cold ion has no gyration energy and so no magnetic moment on which a mirror force could act. Its equation is m u u′ = −eφ′. Eliminating φ gives

  u u′ = −u_B² n′/n.  (2)

Now take the tube as a whole. The axial momentum flux, with the electron pressure included, is P = (mnu² + nT)A. Since mnuA is constant,

  P′ = mnuA u′ + T(nA)′ = −TA n′ + TA n′ + nT A′ = nT A′.

The right side is the axial component of the pressure nT on the flaring side surface of the tube. The area term is thus present in the budget of the tube, and it cancels when the balance is written for a single fluid element.


COMMENT 3. At "M = 1 at the throat": why the throat and no other place

Problem. Combine the two balances into one equation for M. Where can a smooth flow pass M = 1? Integrate the equation from a throat with an arbitrary Mach number M_t.

Solution. T is uniform, so u_B is constant and u′/u = M′/M. Equation (2) becomes n′/n = −MM′. Inserted into (1), this gives

  (M − 1/M) M′ = −B′/B.  (3)

At M = 1 the left side vanishes for any finite M′. So B′ must vanish there: a smooth flow passes the Bohm speed at an extremum of B.

Both sides of (3) are derivatives of known functions. With h(M) = M²/2 − ln M, integration from the throat yields

  h(M) − h(M_t) = ln(B_t/B),  (4)

where B_t is the throat field. For M_t = 1, h(1) = 1/2 and (4) is the first of the lines under comment.

Equation (3) says that M = 1 requires B′ = 0. It does not say that B′ = 0 requires M = 1, because M′ = 0 also satisfies it. The choice needs a further argument, which comes next.


COMMENT 4. At "M = 1 at the throat": why the flow chooses it

Problem. The plasma arrives with M < 1 from upstream. Beyond the throat B falls steadily to zero, and the density tends to zero with it. Show that these conditions force M_t = 1, and that they select the supersonic root downstream.

Solution. The function h has the derivative M − 1/M. It falls for M < 1, rises for M > 1, and has its minimum 1/2 at M = 1. By (4), h exceeds h(M_t) at every place where B is below B_t.

Suppose M_t > 1. Then h stays above 1/2 on both sides of the throat, and a continuous M cannot pass through 1. The flow would have to arrive supersonic, against the premise.

Suppose M_t < 1. By the same reasoning M stays below 1 everywhere. As B → 0 the right side of (4) grows without limit, and on the subsonic side this means M → 0. Equation (2) integrates to n = n_t exp[(M_t² − M²)/2], so the density tends to n_t exp(M_t²/2). That is not zero, and the downstream condition is violated.

There remains M_t = 1. For each R > 1 the relation then has two roots, one on each side of M = 1. On the subsonic one the density would tend to n*√e = 1.65 n*, which the downstream condition excludes again. On the supersonic one M grows without limit and n tends to zero. The sonic throat is therefore a consequence of expansion into an empty region.

For R = 1000 the two roots are M = 6.07 × 10⁻⁴ and M = 4.21.


COMMENT 5. At the throat itself: a division of zero by zero

Problem. Solved for M′, equation (3) reads 0/0 at the throat. Find the slope there, and evaluate it and the electric field for B = B*/(1 + z²/L²).

Solution. Differentiate (3) once more:

  (M − 1/M) M″ + (1 + 1/M²) M′² = −(ln B)″.

At M = 1, with M″ finite, this reduces to

  M′² = −(ln B)″/2.

A real, nonzero slope needs (ln B)″ < 0, that is, a field maximum with nonzero curvature. Of the two signs, the positive one belongs to a flow that arrives subsonic and leaves supersonic.

For the bell-shaped field, (ln B)″ = −2/L² at z = 0. The slope is M′ = 1/L. From eφ′ = T n′/n = −T MM′, the field at the throat is

  E* = −φ′ = T/(eL).

It is finite. As a function of B, however, M starts with an infinite slope. Near M = 1 the expansion of the logarithm gives h(M) − 1/2 ≈ (M − 1)², and so

  M ≈ 1 + √(ln R).

Where B is still 0.99 of its throat value, the full relation already gives M = 1.10. A small fall in B produces a much larger relative rise in speed.


COMMENT 6. At "n/n*" and "φ* − φ": what the density does not do

Problem. It is tempting to set n ∝ B, as if the speed were constant. Find the error this makes in the density and in the potential. Then write one equation for the potential from which M has been eliminated. Finally, express the momentum flux of Comment 2 through M.

Solution. Integrating n′/n = −MM′ from the throat gives n/n* = exp[−(M² − 1)/2]. Continuity gives the same density in another form:

  n/n* = 1/(RM).

The factor 1/R is the widening of the tube, and the factor 1/M is the acceleration. Setting n ∝ B leaves out the second factor and overestimates the downstream density M times.

The Boltzmann relation turns the density into the potential. With y = e(φ* − φ)/T,

  y = ln(n*/n) = (M² − 1)/2 = ln R + ln M.

The estimate n ∝ B would give y = ln R, too small by ln M.

Substituting M² = 1 + 2y into the last equality leaves

  y − (1/2) ln(1 + 2y) = ln R.  (5)

The root with y > 0 is the expanding flow.

The drop is not the whole kinetic energy of the ion. That energy is mu²/2 = TM²/2 = T/2 + Ty. The part T/2 was already present at the throat.

Values from the relation:

  R = 2: M = 1.92, n/n* = 0.260, y = 1.35
  R = 10: M = 2.76, n/n* = 0.0362, y = 3.32
  R = 100: M = 3.57, n/n* = 0.00280, y = 5.88
  R = 1000: M = 4.21, n/n* = 2.38 × 10⁻⁴, y = 8.34

For the momentum flux, write P = nuA · m u_B (M + 1/M). The product nuA is constant, and at the throat the bracket equals 2. Hence

  P/P* = (M + 1/M)/2.

It rises with M for M > 1, in agreement with P′ = nT A′ > 0 in a widening tube.


COMMENT 7. At "growing logarithmically without bound"

Problem. Make the phrase precise. At what rate does the drop grow with ln R, and what is its leading form as R → ∞?

Solution. Along the flow, dy = M dM and d(ln R) = (M − 1/M) dM. Their quotient is

  dy/d(ln R) = M²/(M² − 1).

For M > 1 this rate exceeds 1 and falls towards 1 as M grows. Each further factor of ten in R therefore adds more than T ln 10 to e(φ* − φ). Between R = 100 and R = 1000, y rises by 2.47, compared with ln 10 = 2.30.

For the leading form, divide y by ln R = y − ln M:

  y/ln R = [(M² − 1)/2] / [(M² − 1)/2 − ln M] → 1 as M → ∞.

So e(φ* − φ) grows as T ln R to leading order. The difference between the two is T ln M, and it grows without bound as well, though more slowly. Because M²/(2 ln R) → 1,

  ln M − (1/2) ln(2 ln R) → 0.

The correction to the logarithm is thus half the logarithm of a logarithm. The drop has no ceiling within the premises, and the ion speed has none either.


COMMENT 8. At "without bound": who supplies the energy

Problem. An ion gains unlimited energy from electrons of finite temperature. Find the source of that energy. If each electron–ion pair that passes the throat is accompanied by a conducted heat Q, how far can the isothermal solution reach? Two further premises apply: electrons and ions cross each section at the same rate Γ, and beyond the throat no outside power enters and no energy is lost from the tube.

Solution. Through each cross-section the ions carry the energy current Γ(mu²/2 + eφ). The electrons carry Γ(5T/2 − eφ), where 5T/2 is their enthalpy, together with a conducted heat current H. In the sum the potential terms cancel:

  Γ(TM²/2 + 5T/2) + H = constant.

The enthalpy term is constant because T is. Comparison with the throat gives

  (H* − H)/Γ = T(M² − 1)/2 = e(φ* − φ).

The energy gained by the ions is drawn, pair by pair, from the electron heat conducted through the throat.

The electron entropy confirms this. At fixed T, an electron that expands from n* to n has to take up the heat T ln(n*/n), and by Comment 6 this equals e(φ* − φ).

Let Q = H*/Γ, and let no heat enter from the far end, so that H ≥ 0. Then e(φ* − φ) ≤ Q. The isothermal solution can reach at most

  M_Q = √(1 + 2Q/T), at the field ratio R_Q = exp(Q/T)/√(1 + 2Q/T).

The second expression follows from (5) with y = Q/T. An unbounded drop requires an unbounded heat supply per pair. With a finite Q, the premise of uniform T has to fail at R_Q or before it.


COMMENT 9. The result at work: a hydrogen helicon expansion

Problem. A helicon source fed with H₂ has T = 8 eV. The plasma leaves through a throat with B* = 0.1 T and n* = 10¹¹ cm⁻³, and a substrate plane lies where B = 0.005 T. All ions are assumed to be H₂⁺, of mass 2.016 amu. The field has the bell shape of Comment 5 with an assumed length L = 10 cm. No wave power is absorbed beyond the throat, and the premises above hold.

(a) Find M at the plane by hand iteration.
(b) Find the potential drop, ion energy, ion speed and density there.
(c) Find the position of the plane, the throat field E*, and the rise of the momentum flux.
(d) What heat must the electrons conduct through the throat? If the conducted heat is instead limited to Q = 20 eV per pair, does the isothermal solution reach the plane?
(e) Which answers of (b) change if all ions are H⁺, of mass 1.008 amu, with T, n* and the magnetic field unchanged?

Solution.

(a) The field ratio is R = 20.0. Write the Mach relation as

  M² = 1 + 2 ln R + ln M².

Start with M² = 1 + 2 ln R and insert each value on the right. The right side has the slope 1/M² with respect to M², which is below 1 on the supersonic branch, so the errors shrink. The successive values of M² are 6.991, 8.936, 9.182 and 9.209. The root itself is M² = 9.212, or M = 3.04.

(b) The potential drop from the throat to the plane is

  φ* − φ = (T/2e)(M² − 1) = 32.8 V.

The ion energy is TM²/2 = 36.8 eV. It exceeds the energy gained in the drop by T/2 = 4.00 eV, which the ion brought to the throat.

The Bohm speed is u_B = √(T/m) = 19.6 km/s, and the ions cross the plane at u = Mu_B = 59.4 km/s.

The density is n = n* exp[−(M² − 1)/2] = 1.65 × 10⁹ cm⁻³. Setting n ∝ B would have given 5.00 × 10⁹ cm⁻³.

(c) From R = 1 + z²/L², the plane lies at z = L√(R − 1) = 43.6 cm. The throat field is E* = T/(eL) = 0.800 V/cm. The momentum flux has grown by the factor (M + 1/M)/2 = 1.68.

(d) By Comment 8, each pair has to bring at least e(φ* − φ) = 32.8 eV of conducted heat through the throat. Multiplied by the particle flux n*u_B, this is a heat flux of at least 1.03 W/cm².

With Q = 20 eV, the isothermal solution can reach at most M_Q = 2.45, at R_Q = 4.97. That is where B = 0.0201 T. The plane lies in a weaker field, so the isothermal solution does not reach it. The values in (b) then do not apply, and the electron temperature has to vary before the plane.

(e) The Mach relation contains R alone, and neither the density ratio nor the drop contains m. The potential drop, the ion energy and the density stay as they were. The speed is proportional to 1/√m and becomes 84.0 km/s. In this model the ion energy at the plane is set by T and the field ratio, while the ion mass sets the speed.